Critical thickness for misfit solitons over a weak interface potential: limits and scaling

1. Model and result

I describe the film as a chain along one in-plane direction. Atom n sits at n b + u_n, where b is the substrate period. The relaxed film has spacing b(1 + f), with f > 0; the reflection u → −u covers f < 0. N layers strained alike have stiffness N k, and the energy is

H = Σ_n [ (N k/2)(u_(n+1) − u_n − f b)² + (W/2)(1 − cos(2π u_n/b)) ].

W is the full height of the potential per interface atom. The chain is infinite, the temperature is zero, and I compare energies per atom. For slowly varying u the sum becomes an integral over n, and a prime on u means d/dn. The claim to derive is that the lowest state is coherent up to

N_c = 8W/(π² k b² f²)

and contains solitons above it. I treat N as continuous and round at the end.

2. Dimensional analysis

Two energies, W and k b², and two pure numbers, f and N, enter. Write w = W/(k b²), u = b φ and n = ℓ s, with

ℓ² = N k b²/(2π² W).

The energy density per atom becomes W[π²(dφ/ds − f ℓ)² + sin²(πφ)]. The continuum problem therefore has one control number, f ℓ. A threshold at f ℓ = constant means N_c = constant × w/f². Scaling fixes the exponents: doubling W doubles N_c, and halving f quadruples it. The constant needs the soliton.

3. The constant 8/π²

Expand the elastic square. The cross term is −N k f b ∫u' dn, so a profile that advances by Q periods gains Q N k f b². For the remaining terms I use

(N k/2)u'² + W sin²(πu/b) ≥ √(2N k W) |sin(πu/b)| |u'|.

Integrated over one period, the right side gives the soliton energy

U = (2b/π)√(2N k W) = 4Wℓ.

A profile with Q advances thus costs at least |Q| U. Equality holds for u = (2b/π) arctan(exp(n/ℓ)), so ℓ is the soliton's width parameter in atoms. If N k f b² < U, every Q ≠ 0 raises the energy. If N k f b² > U, well-separated solitons lower it. Setting the two equal gives N_c. At threshold ℓ takes the value

ℓ_c = 2/(π² f).

4. Thickness above threshold

Let g = N/N_c. A periodic soliton lattice obeys

(N k/2)u'² = W sin²(πu/b) + C, with C = W(1/m − 1) and 0 < m < 1.

I use the complete elliptic integrals K(m) = ∫dθ/√(1 − m sin²θ) and E(m) = ∫√(1 − m sin²θ) dθ, both from 0 to π/2. One soliton then occupies L = 2ℓ√m K(m) atoms. The energy per atom, measured from the coherent state, is

Δε = −C + (U/L)[E(m)/√m − √g].

The derivative of U E(m)/√m with respect to C is L, so the minimum lies where the bracket vanishes:

E(m)/√m = √g, Δε = −W(1/m − 1).

The fraction of misfit taken up by solitons is

ρ = 1/(L f) = (π²/4)/[K(m) E(m)].

Just above threshold, put δ = 1 − m and Λ = ln(4/√δ). The expansions K ≈ Λ and E ≈ 1 + (δ/2)(Λ − 1/2) give

g − 1 ≈ δ(Λ + 1/2), ρ ≈ π²/(4Λ).

The onset is continuous but logarithmically steep. Solving the full equations for ρ = 1/2 gives a thickness 0.459 percent above N_c.

Far above threshold m is small. Then K E ≈ (π²/4)(1 + m²/32) and m ≈ π²/(4g), so

ρ ≈ 1 − π⁴/(512 g²).

The total energy per atom, including the coherent strain energy N k f² b²/2, tends to

ε ≈ W/2 − π² W/(128 g).

The first term is the average potential under an unmodulated film. The second is the gain from its small modulation.

5. Two neighbouring crossovers

If I compare the coherent film with the unmodulated one, N k f² b²/2 = W/2 gives

N_x = W/(k b² f²) = (π²/8) N_c.

This lies above N_c because the comparison leaves out the localisation of misfit in solitons.

A free end sets another scale. There u' = f b, while a profile that decays into the coherent interior has C = 0. The end displacement must satisfy N k f² b²/2 = W sin²(πu/b), which has a solution up to

N_s = 2W/(k b² f²) = (π²/4) N_c.

Between N_c and N_s a coherent interior with a free end remains a stationary state, although it is no longer the lowest. Above N_s no such state exists.

6. Corrections from atoms and from layer shear

I now let the layers slide over one another, with shear energy (k_s/2)(v_(j+1) − v_j)² per atom and r = k/k_s. The bottom layer feels the potential. For a slow modulation of wavenumber q per atom, the N − j layers above a bond exert a force (N − j)k q² u on it. Relaxing these bonds lowers the stiffness N k q² by

(k² q⁴/k_s) Σ_(j=1)^(N−1) (N − j)² = (k² q⁴/k_s) N(N − 1)(2N − 1)/6.

The discrete chain replaces q² by 4 sin²(q/2) ≈ q² − q⁴/12. Together,

N k q² → N k q²(1 − P q²/12), P = 1 + 2r(N − 1)(2N − 1).

The soliton energy changes by −(N k P/24)∫u''² dn. With ∫u''² dn = 2b²/(3π²ℓ³) this is a relative change of −P/(72ℓ²). By Poisson summation, replacing sums over the smooth localised profile by integrals adds no power of 1/ℓ. The misfit gain stays N k f b², since all layers advance by b. The single-soliton threshold becomes

N_c' ≈ N_c[1 − π⁴ f² P(N_c)/144].

For r → 0 the layers move together and P = 1, which leaves the atomic correction, of order f². For r N_c² ≫ 1 and N_c ≫ 1, P ≈ 4r N_c² and the relative shift is (16/9) r w²/f². It grows as f falls, so the f⁻² law has a lower end.

7. The small-misfit regime

For a thick stack I treat the layer index z as continuous. The balance k_s d²v/dz² = k q² v with a free top gives the bottom-layer stiffness

√(k k_s) |q| tanh(√r N |q|).

When √r N greatly exceeds the soliton width, the hyperbolic tangent is 1 over most of the relevant range. Put T = √(k k_s). The profile u = b/2 + (b/π) arctan(n/ζ) has the elastic force term T(b/π) n/(n² + ζ²). It balances the potential's gradient, −(2πW/b) nζ/(n² + ζ²), if

ζ = T b²/(2π² W) = 1/(2π² w √r).

The potential energy is πWζ = T b²/(2π). The elastic energy is (T b²/2π)∫tanh(√r N q) e^(−2ζq) dq/q, taken from 0 to ∞. For small c, ∫tanh(x) e^(−cx) dx/x → ln(4/(πc)), here with c = 2ζ/(√r N). The sum of both energies equals the gain N k f b² at

N = [1 + ln(4π r w N)]/(2π√r f).

I take the larger root, since the derivation needs √r N ≫ ζ. As f → 0 the threshold therefore grows as ln(1/f)/f in place of 1/f². The potential height survives inside the logarithm.

8. Where the regimes meet

I define the lower crossover by setting the leading shear shift to 1, and the upper one by N_c = 1:

f_low = (4/3)√r w, f_high = √(8w)/π.

Between them lies the f⁻² window. Above f_high even one layer prefers solitons within the continuum chain. At fixed f the same conditions bound the potential:

W_low = π² k b² f²/8, W_high = 3 f k b²/(4√r).

At fixed r, raising k or b² acts as lowering W, because w = W/(k b²) is the combination that enters. Raising k_s alone reduces r and widens the window at its small-f end.

9. Numbers for the setting

The setting is an InGaP film on graphene-covered GaAs at 0.7 percent misfit. I represent it by a model chain with assumed b = 0.4 nm, k = 30 N/m per layer, k_s = 15 N/m and W = 10 meV. The results below belong to this model, not to the measured material pair.

The ratios are w = 3.34 × 10⁻⁴ and r = 2. They give

N_c = 5.52 layers
N_x = 6.81 layers
N_s = 13.6 layers
ℓ_c = 28.9 atoms, or ℓ_c b = 11.6 nm

The shear and atomic corrections together lower N_c by 0.605 percent, to 5.49. With or without them, 5 layers are coherent in the lowest state and 6 layers contain solitons.

For layers that move together (r → 0), the periodic soliton lattice gives:

Layers N | N/N_c | relieved fraction ρ | atoms per soliton L
6 | 1.09 | 0.724 | 197
8 | 1.45 | 0.888 | 161
12 | 2.17 | 0.956 | 149

The far-regime formula gives ρ = 0.960 for the last row. All three thicknesses lie below N_s, so a coherent interior with free ends can persist there as a stationary state.

The misfit window runs from f_low = 0.0629 percent to f_high = 1.64 percent, and the setting lies inside it. At the setting's misfit the potential window runs from W_low = 1.81 meV to W_high = 111 meV.

To see the other regime, I keep the assumed parameters and lower the misfit to 0.01 percent. The logarithmic law gives a threshold of 5420 layers, with √r N/ζ = 71.4. The f⁻² law would give 2.71 × 10⁴ layers. Below f_low, shear between layers thus makes solitons pay at a smaller thickness than the uniform-strain formula predicts.